# Thin-interface limit of the Karma–Rappel phase-field model

**Model.** The field $\phi$ is $+1$ in the solid and $-1$ in the liquid. The scaled temperature is $u=(T-T_m)/\theta$, with $\theta=L/c_p$ the latent heat over the heat capacity. Both phases have the same thermal diffusivity $D$, and

$$\tau\phi_t=W^2\nabla^2\phi+\phi-\phi^3-\lambda u(1-\phi^2)^2,\qquad u_t=D\nabla^2u+\tfrac12\phi_t .$$

**Result.** The temperature outside the diffuse layer, extrapolated to the surface $\phi=0$, is

$$u_i=-d_0\kappa-\beta V,\qquad d_0=a_1\frac W\lambda,\qquad \beta=a_1\left[\frac{\tau}{\lambda W}-a_2\frac WD\right],$$

with $a_1=5\sqrt2/8=$ 0.8839 and $a_2=47/75=$ 0.6267. The kinetic coefficient $\beta$ vanishes for $\tau=a_2\lambda W^2/D$.

**Conventions.** The normal points into the liquid, and $r$ is the signed distance along it from $\phi=0$. The velocity $V$ is positive when the solid grows. The curvature $\kappa$ is the sum of the principal curvatures, positive for a solid sphere. A prime denotes $d/d\eta$ with $\eta=r/W$.

**Premises.** Let $\varepsilon\to0$, with $\lambda$ bounded below by a positive constant. The following are $O(\varepsilon)$: $W$ times each principal curvature, and

$$k=W\kappa,\qquad q=\frac{\tau V}{W},\qquad m=\frac{\lambda WV}{D},\qquad \lambda u_i,\qquad \lambda W\,\partial_ru\ \text{on both sides}.$$

In the frame moving with the front, the operators $\tau\partial_t$, $(W^2/D)\partial_t$ and $W^2$ times the tangential Laplacian change $\phi$ and $\lambda u$ by $O(\varepsilon^2)$. The result gives $\lambda u_i$ up to an error $O(\varepsilon^2)$.

## Problem 1: the resting profile

Find the flat profile at $u=0$ and the integrals $I=\int\phi_0'^2\,d\eta$ and $J=\int_{-1}^{1}(1-p^2)^2\,dp$.

**Answer.** $\phi_0=-\tanh(\eta/\sqrt2)$, $I=2\sqrt2/3$, $J=16/15$, and hence $I/J=5\sqrt2/8=a_1$.

**Solution.** The flat, resting equation is $\phi_0''+\phi_0-\phi_0^3=0$. Multiplication by $\phi_0'$ and integration from the bulk, where $\phi_0^2=1$ and $\phi_0'=0$, give $\phi_0'^2=\tfrac12(1-\phi_0^2)^2$. The profile falls from solid to liquid, so

$$\phi_0'=-\frac{1-\phi_0^2}{\sqrt2}.$$

With $\phi_0(0)=0$ this integrates to the stated profile. Taking $p=\phi_0$ as the variable,

$$I=\frac1{\sqrt2}\int_{-1}^{1}(1-p^2)\,dp=\frac{2\sqrt2}{3},\qquad J=2-\frac43+\frac25=\frac{16}{15}.$$

## Problem 2: temperature across the layer

Find $y=\lambda u$ inside the layer to order $\varepsilon$, and connect it with the temperature outside.

**Answer.** With constants $y_c$ and $b$ along the normal,

$$y=y_c+b\eta-\frac{m}{\sqrt2}\ln\cosh\frac{\eta}{\sqrt2},\qquad \lambda u_i=y_c+\frac{m}{\sqrt2}\ln2,$$

and the outer gradients obey $V=D(\partial_ru|_s-\partial_ru|_l)$.

**Solution.** In the moving frame $\partial_t$ becomes $-(V/W)\,d/d\eta$, and $W^2\nabla^2$ becomes $d^2/d\eta^2+k\,d/d\eta$, up to terms covered by the premises. Multiplying the heat equation by $\lambda W^2/D$ gives

$$y''=\frac m2\phi_0'+O(\varepsilon^2),$$

because $ky'$ and $(WV/D)y'$ are products of two small factors. One integration gives $y'=b+\tfrac m2\phi_0$. A second one gives the stated $y$, since $\int_0^\eta\phi_0\,d\eta=-\sqrt2\ln\cosh(\eta/\sqrt2)$.

For $|\eta|\to\infty$, $\sqrt2\ln\cosh(\eta/\sqrt2)\to|\eta|-\sqrt2\ln2$. Hence

$$y\to y_c+\frac{m}{\sqrt2}\ln2+b\eta-\frac m2|\eta|.$$

The outer temperature near the front is $\lambda u_i+\eta\,\lambda W\partial_ru+O(\varepsilon^2)$. Matching the constants gives the same $u_i$ from both sides. Matching the slopes gives $\lambda W\partial_ru|_l=b-m/2$ and $\lambda W\partial_ru|_s=b+m/2$. Their difference is $m=\lambda WV/D$, which is the heat balance stated.

## Problem 3: the solvability condition

Show that the layer can move steadily along its normal only if a weighted mean of $y$ balances curvature and velocity.

**Answer.** With

$$\langle g\rangle=\frac1J\int_{-1}^{1}g\,(1-p^2)^2\,dp,\qquad p=\phi_0(\eta),$$

the condition is $\langle y\rangle=-a_1(k+q)$.

**Solution.** The phase equation in the moving frame is

$$-q\phi'=\phi''+k\phi'+\phi-\phi^3-y(1-\phi^2)^2 .$$

Set $\phi=\phi_0+\phi_1$ with $\phi_1=O(\varepsilon)$. The terms of order $\varepsilon$ are

$$\mathcal L\phi_1=-(k+q)\phi_0'+y(1-\phi_0^2)^2,\qquad \mathcal L=\frac{d^2}{d\eta^2}+1-3\phi_0^2 .$$

Differentiating the equation of the resting profile shows $\mathcal L\phi_0'=0$. Multiply by $\phi_0'$ and integrate over $\eta$. Two integrations by parts move $\mathcal L$ onto $\phi_0'$. The boundary terms vanish because $\phi_1$ and $\phi_1'$ are bounded and $\phi_0'$ decays exponentially. The left side is therefore zero:

$$0=-(k+q)I+\int_{-\infty}^{\infty}y(1-\phi_0^2)^2\phi_0'\,d\eta=-(k+q)I-J\langle y\rangle .$$

The last minus sign arises because $\phi_0$ runs from $+1$ to $-1$. Division by $J$ gives the condition.

## Problem 4: the constant $a_2$

Evaluate $M=\langle\ln2+\ln\cosh(\eta/\sqrt2)\rangle$.

**Answer.** $M=47/60$, so that $M/\sqrt2=a_1a_2$ with $a_2=47/75$.

**Solution.** From $p=-\tanh(\eta/\sqrt2)$ follows $\cosh(\eta/\sqrt2)=(1-p^2)^{-1/2}$. Therefore

$$M=\left\langle\ln2-\tfrac12\ln(1+p)-\tfrac12\ln(1-p)\right\rangle=\left\langle-\ln\frac{1+p}{2}\right\rangle,$$

where the even weight makes the means of $\ln(1+p)$ and $\ln(1-p)$ equal. With $s=(1+p)/2$ the normalised weight becomes $30s^2(1-s)^2$ on $0<s<1$. Since $-\int_0^1s^n\ln s\,ds=1/(n+1)^2$,

$$M=30\left(\frac19-\frac2{16}+\frac1{25}\right)=\frac{47}{60}.$$

Finally $M/(\sqrt2\,a_1)=\dfrac{47}{60}\cdot\dfrac{8}{10}=\dfrac{47}{75}$.

## Problem 5: the interface condition

Combine the pieces, and choose $\lambda$ and $\tau$ for prescribed $d_0$, $\beta$ and $W$.

**Answer.** The interface condition is the one stated at the head of this entry. The parameters are

$$\lambda=\frac{a_1W}{d_0},\qquad \tau=\frac{\beta W^2}{d_0}+a_2\frac{\lambda W^2}{D}.$$

**Solution.** The term $b\eta$ is odd and has zero mean. Problem 2 then gives

$$\langle y\rangle=y_c-\frac m{\sqrt2}\left\langle\ln\cosh\frac{\eta}{\sqrt2}\right\rangle=\lambda u_i-\frac{m}{\sqrt2}M .$$

Problems 3 and 4 turn this into

$$\lambda u_i=-a_1(k+q)+a_1a_2m .$$

Insert $k$, $q$ and $m$ and divide by $\lambda$:

$$u_i=-\frac{a_1W}{\lambda}\kappa-a_1\left[\frac{\tau}{\lambda W}-a_2\frac WD\right]V .$$

The coefficient of $-\kappa$ is $d_0$ and that of $-V$ is $\beta$. Solving the two definitions for $\lambda$ and $\tau$ gives the answer. At $\beta=0$ there remains $\tau=a_2\lambda W^2/D$.

## Problem 6: a semiconductor dendrite in its melt

A model semiconductor crystal grows as a dendrite into its pure melt, which is undercooled by 1 K. The assumed parameters are $\theta=$ 1500 K, $D=$ 10 mm²/s, $d_0=$ 0.1 nm, a tip radius $R=$ 0.05 mm and $\beta=0$. The layer parameter is chosen as $W=$ 1000 nm. Find $\lambda$, $\tau$ and the tip temperature, and check the small quantities.

**Answer.** $\lambda=$ 8840, $\tau=$ 5.54 × 10⁻⁴ s, and the tip lies 0.00600 K below the melting point.

**Solution.** The far melt has $u=-\Delta$ with $\Delta=$ 6.67 × 10⁻⁴. Problem 5 gives $\lambda=a_1W/d_0$ and, for $\beta=0$, $\tau=a_2\lambda W^2/D$, with the values above.

For the velocity, the tip is modelled as a steady paraboloid of revolution, isothermal at $u=0$, in a melt at rest. Ivantsov's solution then reads

$$\Delta=P\,e^{P}\int_P^\infty\frac{e^{-t}}{t}\,dt,\qquad P=\frac{RV}{2D}.$$

Its root is $P=$ 7.47 × 10⁻⁵, hence $V=2DP/R=$ 0.0299 mm/s.

The tip curvature is $\kappa=2/R$. With $\beta=0$ the interface condition gives $u_i=-2d_0/R$, a temperature shift of $-2\theta d_0/R$. Its magnitude is less than $1/100$ of the undercooling, in keeping with the isothermal tip used for $V$.

The small quantities at the tip are

| Quantity | Value |
|---|---|
| $k=2W/R$ | 0.0400 |
| $q=\tau V/W$ | 0.0165 |
| $m=\lambda WV/D$ | 0.0264 |
| $\lambda\lvert u_i\rvert$ | 0.0354 |

All four lie below $1/20$. The solid of the Ivantsov solution is isothermal, so $\lambda W\partial_ru$ is zero on the solid side and $-m$ on the liquid side.

The two parts of $\beta V$ cancel at the tip. Each corresponds to $\theta a_1a_2WV/D=$ 0.00248 K. If the $a_2$ term were left out of the interface condition, the same $\tau$ would be read as a kinetic undercooling of this size, 0.41 times the capillary one.